# Gaussian smearing of a donor potential in silicon

**Question**

I am modelling one ionised phosphorus donor in a silicon transistor channel at 300 K. Its bare Coulomb potential diverges at the donor, so I want to convolve it with a Gaussian of standard deviation 1 nm. I wrote down the three-dimensional integral, but I am stuck on the singularity at zero separation and cannot reach a closed form.

What is the smeared potential, and how deep is the electron well at its centre? Is that depth the donor's binding energy? And how far would free electrons or a nearby gate change it?

**Answer**

**Setting up the convolution**

Take a singly ionised donor of charge $+e$ in uniform silicon, with no mobile carriers or interfaces for now. With relative permittivity $\varepsilon_r=11.7$, its bare potential is

$$\phi_b(r)=\frac{C}{r},\qquad C=\frac{e}{4\pi\varepsilon_0\varepsilon_r}=0.12307\ \text{V nm}.$$

I take $\sigma$ to be the standard deviation along each Cartesian axis, so the normalised Gaussian is

$$g(s)=\frac{e^{-s^2/2\sigma^2}}{(2\pi\sigma^2)^{3/2}},\qquad
\phi(\mathbf r)=C\int\frac{g(s)}{|\mathbf r-\mathbf s|}\,d^3s .$$

This is the potential of a unit charge spread out with density $g$. The singularity is harmless: near $\mathbf s=\mathbf r$ the volume element supplies the square of the separation, while the integrand diverges as its first inverse power.

Do the angles first. With $\mu$ the cosine of the angle between $\mathbf r$ and $\mathbf s$,

$$\frac12\int_{-1}^{1}\frac{d\mu}{\sqrt{r^2+s^2-2rs\mu}}
=\frac{(r+s)-|r-s|}{2rs}=\frac1{\max(r,s)} .$$

Shells inside $r$ therefore act as if concentrated at the centre, and each outer shell contributes a constant:

$$\phi(r)=C\left[\frac{Q(r)}r+\int_r^\infty4\pi s\,g(s)\,ds\right],\qquad
Q(r)=\int_0^r4\pi s^2g(s)\,ds .$$

**The two radial integrals**

The common prefactor is $4\pi/(2\pi\sigma^2)^{3/2}=\sqrt{2/\pi}/\sigma^3$. Since $s\,e^{-s^2/2\sigma^2}$ is the derivative of $-\sigma^2e^{-s^2/2\sigma^2}$, integration by parts gives

$$\int_0^r s^2e^{-s^2/2\sigma^2}ds=-\sigma^2r\,e^{-r^2/2\sigma^2}+\sigma^2\int_0^r e^{-s^2/2\sigma^2}ds .$$

The last integral is $\sigma\sqrt{\pi/2}\,\operatorname{erf}(r/\sqrt2\sigma)$, so

$$Q(r)=\operatorname{erf}\!\left(\frac r{\sqrt2\sigma}\right)-\sqrt{\frac2\pi}\frac r\sigma e^{-r^2/2\sigma^2}.$$

The outer-shell term is $\sqrt{2/\pi}\,e^{-r^2/2\sigma^2}/\sigma$. It cancels the exponential in $Q/r$, leaving

$$\boxed{\phi(r)=\frac Cr\operatorname{erf}\!\left(\frac r{\sqrt2\sigma}\right)}$$

**The centre and the far field**

For small $y$, $\operatorname{erf}y=(2/\sqrt\pi)(y-y^3/3+\cdots)$. Setting $y=r/\sqrt2\sigma$,

$$\phi(r)=C\sqrt{\frac2\pi}\frac1\sigma\left(1-\frac{r^2}{6\sigma^2}+\cdots\right).$$

The electron energy $U=-e\phi$, measured from zero at infinity, has a rounded minimum of depth

$$e\phi(0)=0.12307\times\frac{0.79788}{1.0}\ \text{eV}=98.2\ \text{meV}=1.573\times10^{-20}\ \text{J}.$$

At large distance the relative deficit from $C/r$ is $\operatorname{erfc}(r/\sqrt2\sigma)$, which is 0.27% at 3 nm.

| $r$ (nm) | Smeared depth (meV) | Bare depth (meV) |
|---|---|---|
| 0.5 | 94.3 | 246.1 |
| 1.0 | 84.0 | 123.1 |
| 2.0 | 58.7 | 61.5 |
| 3.0 | 40.9 | 41.0 |

The width convention matters. Because $\langle r^2\rangle=3\sigma^2$, an rms *radius* of 1 nm means $\sigma=1/\sqrt3$ nm and a depth of 170.1 meV. The depth scales as $1/\sigma$, and $\sigma$ is a chosen smoothing length, not a measured size of the phosphorus ion.

**Peak field**

Differentiating $\phi$ gives $E=-d\phi/dr=CQ/r^2$. In terms of $y$, $Q=\operatorname{erf}y-(2/\sqrt\pi)ye^{-y^2}$ and $dQ/dy=(4/\sqrt\pi)y^2e^{-y^2}$. The maximum of $Q/y^2$ requires $y\,dQ/dy=2Q$, or

$$\operatorname{erf}y=\frac2{\sqrt\pi}(y+y^3)e^{-y^2}.$$

The positive root is $y=0.9679$, so $r=\sqrt2\sigma y=1.369$ nm. Substituting the condition back gives

$$E_{\max}=\frac{C\,y\,e^{-y^2}}{\sqrt\pi\,\sigma^2}=0.0263\ \text{V/nm}=0.263\ \text{MV/cm}.$$

The field falls to about half its peak at 3 nm and a fifth at 5 nm. The whole potential drop is 0.088 of a 1.12 eV band gap, so falling into this well cannot by itself give an electron enough energy to create an electron-hole pair. An applied field is a separate matter.

**Why the depth is not the binding energy**

A bound electron has kinetic energy. For one silicon valley, with longitudinal and transverse masses $m_l=0.916m_0$ and $m_t=0.19m_0$, the effective-mass Hamiltonian is

$$H=-\frac{\hbar^2}{2m_t}(\partial_x^2+\partial_y^2)-\frac{\hbar^2}{2m_l}\partial_z^2-e\phi(r).$$

I diagonalised it in functions $e^{-a(x^2+y^2)-bz^2}$ with a range of $a$ and $b$. The potential integrals become Gaussian through

$$\frac{\operatorname{erf}(\lambda r)}r=\frac2{\sqrt\pi}\int_0^\lambda e^{-u^2r^2}du,\qquad \lambda=\frac1{\sqrt2\sigma},$$

which follows from substituting $t=ur$ in the definition of erf. The binding energy is 22.3 meV, so the ground state lies 75.9 meV above the well bottom. The bare potential gives 29.6 meV in the same model. Smearing must weaken the binding, because it raises $U$ at every finite $r$.

Measured phosphorus binding in silicon is larger, roughly 45 meV. Smearing itself accounts for 7.3 meV of the difference. The one-valley model also omits the short-range potential of the phosphorus core and the coupling between valleys.

**Free electrons**

Suppose the channel turns on and holds $n=10^{18}$ cm$^{-3}$ electrons. As a bulk estimate, let a uniform positive background balance them. With $V_t=k_BT/e=25.85$ mV, classical electrons obey

$$\nabla^2\phi=-4\pi Cg+\kappa^2V_t\left(e^{\phi/V_t}-1\right),\qquad \kappa^2=\frac{4\pi Cn}{V_t}.$$

The screening length is $1/\kappa=4.09$ nm. Linearising the bracket to $\phi/V_t$ and taking the Fourier transform gives

$$\phi(0)=\frac{2C}\pi\int_0^\infty\left(1-\frac{\kappa^2}{k^2+\kappa^2}\right)e^{-k^2\sigma^2/2}dk .$$

For the second term define $I(a)=\int_0^\infty e^{-ak^2}/(k^2+\kappa^2)\,dk$. Then

$$\frac d{da}\left(e^{-a\kappa^2}I\right)=-e^{-a\kappa^2}\int_0^\infty e^{-ak^2}dk=-\frac{\sqrt\pi}{2\sqrt a}e^{-a\kappa^2}.$$

Integrating from $a$ to infinity, where $e^{-a\kappa^2}I$ vanishes, gives $I=(\pi/2\kappa)e^{a\kappa^2}\operatorname{erfc}(\kappa\sqrt a)$. Setting $a=\sigma^2/2$,

$$\phi(0)=C\left[\sqrt{\frac2\pi}\frac1\sigma-\kappa e^{\kappa^2\sigma^2/2}\operatorname{erfc}\!\left(\frac{\kappa\sigma}{\sqrt2}\right)\right].$$

This gives a depth of 73.2 meV. But the unscreened well is $3.80\,k_BT$ deep, so linearisation is not justified near the centre. A numerical solution of the nonlinear equation gives 63.6 meV.

Even that is an estimate. Its central electron density is 0.43 of the effective density of states, so Boltzmann statistics is only approximate there; Fermi-Dirac statistics raises the depth by about 1 meV, to 64.5 meV. It also places electrons classically in a well whose quantum ground state is far above the bottom.

**A nearby gate**

Now remove the free electrons and put the donor $d=5$ nm below an SiO$_2$ layer of thickness $t=1$ nm, with a metal gate on top. Hold the gate potential fixed and calculate only the potential caused by the donor. Treat the silicon as filling $z>0$.

For lateral wavenumber $k$, write the potential as $e^{kz}+Re^{-kz}$ in the silicon between interface and donor, and as $A\sinh k(z+t)$ in the oxide, which vanishes at the metal. Continuity of potential and of normal displacement at $z=0$ gives

$$1+R=A\sinh kt,\qquad \varepsilon_r(1-R)=\varepsilon_{ox}A\cosh kt .$$

Dividing the second equation by the first eliminates $A$:

$$R(k)=\frac{\varepsilon_r-\varepsilon_{ox}\coth kt}{\varepsilon_r+\varepsilon_{ox}\coth kt}.$$

A point charge has lateral components weighted by $C\,dk$ on its axis. Each decays by $e^{-kd}$ on the way to the interface and again on the way back, so the shift at the donor is

$$\Delta\phi=C\int_0^\infty R(k)e^{-2kd}\,dk=-7.45\ \text{mV},\qquad \varepsilon_{ox}=3.9 .$$

The well becomes 7.45 meV shallower. The point-charge result also serves for the Gaussian: the reflected potential is harmonic in the source position, so its spherical average equals its central value. The Gaussian tail beyond the interface, a fraction $2.9\times10^{-7}$, is negligible.

**How this compares with a real transistor**

The oxide thickness and donor depth are rough, plausible values for a scaled silicon device. The electron density of $10^{18}$ cm$^{-3}$ is only an order-of-magnitude choice for a donor about 5 nm below the oxide: an on-state inversion layer has a few times more there in an undoped body and several times less in a body doped near $10^{18}$ cm$^{-3}$. Close to the interface the density can be tens of times higher, and it changes by more than a factor of ten over a distance of one or two screening lengths, so the uniform bulk estimate above indicates the size of screening but does not describe a real inversion layer. Of the electrostatic corrections sized here, free-electron screening is the largest: in the classical estimate it takes the depth from 98 to about 64 meV. Real electrons are waves and cannot gather so sharply at the centre, so they screen it less: a self-consistent quantum treatment of the same uniform model with an isotropic mass gives roughly 70 meV. The gate correction applies to thick silicon; a thin sheet with oxide on both sides needs its own boundary conditions. The isolated-donor formula also fails as a description of the total potential when neighbouring donors are close enough for their potentials to overlap appreciably.

Silicon's permittivity also falls at short wavelengths. A rough interpolation is

$$\varepsilon(q)=1+\left[\frac1{\varepsilon_r-1}+\frac{q^2}{q_{TF}^2}\right]^{-1},$$

with $q_{TF}^2=435$ nm$^{-2}$ from a free-electron estimate for the valence electrons. It deepens the unscreened well by about 2 meV; other common model dielectric functions for silicon give roughly 1.5 to 3.5 meV.

For a classical device simulation, the smearing does a specific job. With the bare potential, the Boltzmann electron number near the donor contains $\int r^2e^{C/(rV_t)}dr$, which diverges at $r=0$. With the smeared, unscreened potential, the density enhancement is at most $e^{3.80}\approx45$. That finite value still depends on the chosen $\sigma$, so a current or threshold voltage computed this way should be checked for sensitivity to it. The numerical output below lists the values used here.

## Computed values

```
Si, SiO2 relative permittivity: 11.7, 3.9
sigma per axis: 1.0 nm; temperature: 300 K
Coulomb constant C: 0.12307 V nm
sqrt(2/pi): 0.79788
central well depth: 98.20 meV = 1.573e-20 J
depth if rms radius were 1 nm: 170.1 meV
r (nm) | smeared depth (meV) | bare depth (meV) | Q(r)
0.5 | 94.26 | 246.15 | 0.0309
1.0 | 84.02 | 123.07 | 0.1987
2.0 | 58.74 | 61.54 | 0.7385
3.0 | 40.91 | 41.02 | 0.9707
5.0 | 24.61 | 24.61 | 1.0000
relative deficit at 3 nm: 0.00270
thermal energy kT: 25.85 meV; depth/kT: 3.80
central Boltzmann factor, unscreened: 44.6
peak field: 0.263 MV/cm at r = 1.369 nm
peak-field root y: 0.9679
band gap input: 1.12 eV; depth/gap: 0.088
masses long., trans.: 0.916, 0.19 electron masses
isotropic test mass: 0.2582 electron masses
isotropic bare Rydberg: 25.66 meV
isotropic smeared binding: 20.32 meV
anisotropic bare binding: 29.6 meV
anisotropic smeared binding: 22.3 meV
ground state above well bottom: 75.9 meV
on-state electron density: 1.0e+18 cm^-3
Debye length: 4.09 nm
depth, linear screening: 73.2 meV
depth, nonlinear screening: 63.6 meV
central electron density: 1.17e+19 cm^-3
effective density of states: 2.74e+19 cm^-3
central density / density of states: 0.43
donor depth: 5.0 nm; oxide thickness: 1.0 nm
dielectric contrast: 0.500
change of well depth by gate stack: -7.45 meV
Gaussian tail beyond interface: 2.9e-07
lattice constant input: 0.543 nm
Thomas-Fermi q squared: 435 nm^-2
change of depth by eps(q): 2.19 meV
```
